# Capture number of a circular island under uniform deposition: test program

```python
"""
Capture number of an absorbing circular island in a circular zero-flux cell.

Result under test:
    sigma = 4 pi (1-theta) / [ln(1/theta) - (3-theta)(1-theta)/2]
theta : covered fraction R^2/L^2 (island radius R, cell radius L)
sigma : (terrace capture rate) / (D * mean density over the WHOLE cell)
D     : adatom diffusion coefficient;  F : deposition rate per area
Adatoms obey D lap(n) + F = 0 with n(R) = 0 and n'(L) = 0.
The example uses rough values in the regime of Ir(111) homoepitaxy.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_bvp, quad
from scipy.linalg import eigvalsh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1, y0, y1


def log_factor(theta):
    return -np.log(theta) - (3 - theta) * (1 - theta) / 2


def capture_number(theta):
    return 4 * np.pi * (1 - theta) / log_factor(theta)


def capture_number_edge(theta):
    """Capture number referred to the density at the cell boundary."""
    return 4 * np.pi * (1 - theta) / (-np.log(theta) - (1 - theta))


def profile(r, R, L, F, D):
    return F / (4 * D) * (R**2 - r**2 + 2 * L**2 * np.log(r / R))


def solve_cell(theta, slip=0.0):
    """Numerical solution with L = D = F = 1 and n(R) = slip * n'(R).
    Unknowns: density n, q = r n', running integral of r n."""
    R = np.sqrt(theta)
    mesh = np.geomspace(R, 1.0, 400)

    def rhs(r, y):
        return np.vstack([y[1] / r, -r, r * y[0]])

    def boundary(ya, yb):
        return np.array([ya[0] - slip * ya[1] / R, ya[2], yb[1]])

    sol = solve_bvp(rhs, boundary, mesh, np.zeros((3, mesh.size)),
                    tol=1e-8, bc_tol=1e-10, max_nodes=20000)
    assert sol.success, sol.message
    start, end = sol.sol(R), sol.sol(1.0)
    rate = 2 * np.pi * start[1]
    mean_density = 2 * end[2]
    return sol.sol, rate, mean_density, end[0]


# ---- continuum result against the numerical boundary-value solution ----
worst_bvp = 0.0
for theta in (1e-4, 0.01, 1 / 9, 0.5, 0.9):
    R = np.sqrt(theta)
    numeric, rate, mean_density, edge_density = solve_cell(theta)
    radii = np.linspace(R, 1, 9)[1:]
    assert np.allclose(numeric(radii)[0], profile(radii, R, 1, 1, 1),
                       rtol=1e-5, atol=0)
    assert abs(rate / (np.pi * (1 - theta)) - 1) < 1e-5
    error = abs(rate / mean_density / capture_number(theta) - 1)
    worst_bvp = max(worst_bvp, error)
    assert error < 1e-5
    free_mean = mean_density / (1 - theta)
    assert abs(rate / free_mean
               / ((1 - theta) * capture_number(theta)) - 1) < 1e-5
    assert abs(rate / edge_density / capture_number_edge(theta) - 1) < 1e-5

# limits: small island, and narrow gap acting as a one-dimensional strip
_, rate, mean_density, _ = solve_cell(1e-4)
assert abs(rate / mean_density * (np.log(1e4) - 1.5) / (4 * np.pi) - 1) < 1e-3
_, rate, mean_density, _ = solve_cell(0.98)
life_numeric = mean_density / (1 - 0.98)
assert abs(life_numeric / ((1 - np.sqrt(0.98))**2 / 3) - 1) < 0.01
assert abs(rate / mean_density * 0.02**2 / (12 * np.pi) - 1) < 0.03

# finite attachment at the edge
for theta, slip in ((0.05, 0.02), (1 / 9, 0.1), (0.5, 0.3)):
    _, rate, mean_density, _ = solve_cell(theta, slip)
    inverse = (1 / capture_number(theta)
               + (1 - theta) * slip / (2 * np.pi * np.sqrt(theta)))
    assert abs(mean_density / rate / inverse - 1) < 1e-5

# slip length from a hopping chain: last hop slowed by the factor w
w, sites = 0.2, 30
chain = 2 * np.eye(sites) - np.eye(sites, k=1) - np.eye(sites, k=-1)
chain[0, 0] = 1 + w
chain[-1, -1] = 1
source = np.zeros(sites)
source[-1] = 1
density = np.linalg.solve(chain, source)
slope = density[1] - density[0]
assert abs((density[0] - slope) / slope - (1 / w - 1)) < 1e-9


def lattice_ratio(m, theta_target, on_contact):
    """Hopping on an m x m periodic triangular lattice with one island.
    Returns (lattice capture number)/(continuum formula at same coverage).
    on_contact: sites touching the island also capture at once."""
    i, j = np.indices((m, m))
    dist2 = np.full((m, m), np.inf)
    for p in (0, 1):
        for q in (0, 1):
            u, v = i - p * m, j - q * m
            dist2 = np.minimum(dist2, u * u + u * v + v * v)
    site_area = np.sqrt(3) / 2
    island = dist2 <= theta_target * m * m * site_area / np.pi
    steps = ((1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1))
    absorbing = island.copy()
    if on_contact:
        for step in steps:
            absorbing |= np.roll(island, step, axis=(0, 1))
    free = ~absorbing
    count = int(free.sum())
    index = np.full((m, m), -1)
    index[free] = np.arange(count)
    rows, cols = [np.arange(count)], [np.arange(count)]
    values = [np.full(count, 6.0)]
    for di, dj in steps:
        neighbour = index[(i + di) % m, (j + dj) % m]
        linked = free & (neighbour >= 0)
        rows.append(index[linked])
        cols.append(neighbour[linked])
        values.append(np.full(int(linked.sum()), -1.0))
    matrix = coo_matrix((np.concatenate(values),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    # density per site in units of (deposition per site)/(total hop rate)
    n_site = spsolve(matrix, np.full(count, 6.0))
    covered = int(island.sum())
    # D = (hop rate) * (hop length)^2 / 4
    sigma_lattice = (m * m - covered) * m * m * site_area / (n_site.sum() / 4)
    return sigma_lattice / capture_number(covered / m**2)


# ---- example: rough values in the regime of Ir(111) homoepitaxy ----
T = 350.0                 # K
barrier = 0.30            # eV
attempt = 1e12            # 1/s
a = 0.27                  # nm, hop length
F_ml = 0.01               # monolayers per second
R, L = 3.0, 9.0           # nm
kT = k_boltzmann * T / e_charge
site = np.sqrt(3) / 2 * a**2
hop_rate = attempt * np.exp(-barrier / kT)
D = hop_rate * a**2 / 4
F = F_ml / site
theta = R**2 / L**2
area = np.pi * L**2
sigma = capture_number(theta)
mean_n = F * L**2 / (4 * D) * log_factor(theta)
J = F * np.pi * (L**2 - R**2)
life = area / (D * sigma)
number = quad(lambda r: 2 * np.pi * r * profile(r, R, L, F, D), R, L)[0]
assert abs(number / (mean_n * area) - 1) < 1e-8
assert abs(number / J / life - 1) < 1e-8

# lattice calculation at the real hop length, then two finer lattices
m = int(round(np.sqrt(area / site)))
plain = [lattice_ratio(m * f, theta, False) for f in (1, 2, 4)]
contact = [lattice_ratio(m * f, theta, True) for f in (1, 2, 4)]
plain_limit = 2 * plain[2] - plain[1]
contact_limit = 2 * contact[2] - contact[1]
# remaining difference: hexagonal instead of circular cell, ragged edge
assert abs(plain_limit - 1) < 0.01
assert abs(contact_limit - 1) < 0.02
assert abs(plain[2] - 1) < abs(plain[0] - 1)
assert abs(contact[2] - 1) < abs(contact[0] - 1)

# slowest relaxation time: discretized radial operator and Bessel condition
cells = 400
h = (L - R) / cells
faces = R + h * np.arange(cells + 1)
centres = faces[:-1] + h / 2
link = faces / h
link[0] = 2 * R / h
link[-1] = 0
operator = np.diag(link[:-1] + link[1:])
operator -= np.diag(link[1:-1], 1) + np.diag(link[1:-1], -1)
scale = 1 / np.sqrt(centres * h)
k_matrix = np.sqrt(eigvalsh(operator * np.outer(scale, scale))[0])


def bessel_condition(k):
    return j0(k * R) * y1(k * L) - y0(k * R) * j1(k * L)


k_slow = brentq(bessel_condition, 0.9 * k_matrix, 1.1 * k_matrix)
assert abs(k_slow / k_matrix - 1) < 1e-3
relaxation = 1 / (D * k_slow**2)
growth_time = theta / F_ml

# sizes of neglected effects
dimer_capture = 3.0       # rough
n_squared = quad(lambda r: 2 * np.pi * r * profile(r, R, L, F, D)**2, R, L)[0]
nucleation = dimer_capture * D * n_squared
desorption_energy = 5.0   # eV, rough
desorbed = attempt * np.exp(-desorption_energy / kT) * number / J
detach_energy = 1.0       # eV, rough
n_equilibrium = np.exp(-detach_energy / kT) / site
edge_barrier = 0.05       # eV, trial value
slip = a * (np.exp(edge_barrier / kT) - 1)
sigma_slip = 1 / (1 / sigma + (1 - theta) * slip / (2 * np.pi * R))

print("INPUTS (rough, regime of Ir(111) homoepitaxy)")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"hop barrier = {barrier:.2f} eV, attempt rate = {attempt:.1e} 1/s")
print(f"hop length = {a:.2f} nm, site area = {site:.5f} nm^2")
print(f"deposition = {F_ml:.3f} ML/s = {F:.4f} atoms/(nm^2 s)")
print(f"island radius = {R:.1f} nm, cell radius = {L:.1f} nm")
print("RESULTS")
print(f"total hop rate = {hop_rate:.3e} 1/s")
print(f"diffusion coefficient D = {D:.3e} nm^2/s = {D*1e-14:.3e} cm^2/s")
print(f"covered fraction theta = {theta:.5f}")
print(f"ln(1/theta) = {-np.log(theta):.5f}")
print(f"(3-theta)(1-theta)/2 = {(3-theta)*(1-theta)/2:.5f}")
print(f"bracket g = {log_factor(theta):.5f}")
print(f"capture number, whole-cell mean = {sigma:.3f}")
print(f"capture number, free-area mean = {(1-theta)*sigma:.3f}")
print(f"capture number, boundary density = {capture_number_edge(theta):.3f}")
print(f"mean density = {mean_n:.3e} nm^-2 = {mean_n*1e14:.3e} cm^-2")
print(f"boundary density n(L) = {profile(L, R, L, F, D):.3e} nm^-2")
print(f"cell area = {area:.2f} nm^2, mean adatoms in cell = {number:.3e}")
print(f"terrace capture rate J = {J:.3f} atoms/s")
print(f"mean adatom life = {life:.3e} s")
print("TABLE: theta, sigma whole-cell, free-area, boundary")
for t in (0.01, 0.05, 0.10, 0.20, 0.50, 0.80):
    s = capture_number(t)
    print(f"{t:.2f}  {s:.3f}  {(1-t)*s:.3f}  {capture_number_edge(t):.3f}")
print("CHECKS AND NEGLECTED EFFECTS")
print(f"largest relative error against numerical solution = {worst_bvp:.1e}")
print(f"lattice/formula, {m}, {2*m}, {4*m} sites per side:")
print("  capture on island sites:", " ".join(f"{x:.4f}" for x in plain),
      f"limit {plain_limit:.4f}")
print("  capture on contact:", " ".join(f"{x:.4f}" for x in contact),
      f"limit {contact_limit:.4f}")
print(f"slowest relaxation time = {relaxation:.3e} s")
print(f"growth time theta/F = {growth_time:.2f} s, "
      f"ratio = {relaxation/growth_time:.1e}")
print(f"assumed dimer capture number = {dimer_capture:.0f}")
print(f"new nuclei per cell (order of magnitude) = {nucleation:.3e} 1/s, "
      f"per 0.1 ML = {nucleation*0.1/F_ml:.3f}")
print(f"share of adatoms lost to new nuclei = {2*nucleation/J:.1e}")
print(f"share desorbed at {desorption_energy:.0f} eV = {desorbed:.1e}")
print(f"detachment at {detach_energy:.0f} eV: equilibrium/mean density = "
      f"{n_equilibrium/mean_n:.1e}")
print(f"edge barrier {edge_barrier:.2f} eV, one-dimensional chain estimate: slip length = {slip:.3f} nm, "
      f"sigma = {sigma_slip:.3f}")
print(f"landing on island / terrace capture = {theta/(1-theta):.4f}")
print(f"cell area +30%: capture rate x {(1.3-theta)/(1-theta):.3f}, "
      f"sigma = {capture_number(theta/1.3):.3f}")
print(f"hop barrier +0.02 eV: mean density x {np.exp(0.02/kT):.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough, regime of Ir(111) homoepitaxy)
temperature = 350 K, kT = 0.03016 eV
hop barrier = 0.30 eV, attempt rate = 1.0e+12 1/s
hop length = 0.27 nm, site area = 0.06313 nm^2
deposition = 0.010 ML/s = 0.1584 atoms/(nm^2 s)
island radius = 3.0 nm, cell radius = 9.0 nm
RESULTS
total hop rate = 4.788e+07 1/s
diffusion coefficient D = 8.727e+05 nm^2/s = 8.727e-09 cm^2/s
covered fraction theta = 0.11111
ln(1/theta) = 2.19722
(3-theta)(1-theta)/2 = 1.28395
bracket g = 0.91327
capture number, whole-cell mean = 12.231
capture number, free-area mean = 10.872
capture number, boundary density = 8.538
mean density = 3.357e-06 nm^-2 = 3.357e+08 cm^-2
boundary density n(L) = 4.809e-06 nm^-2
cell area = 254.47 nm^2, mean adatoms in cell = 8.542e-04
terrace capture rate J = 35.828 atoms/s
mean adatom life = 2.384e-05 s
TABLE: theta, sigma whole-cell, free-area, boundary
0.01  3.981  3.941  3.441
0.05  7.487  7.113  5.836
0.10  11.337  10.203  8.063
0.20  20.540  16.432  12.420
0.50  92.200  46.100  32.531
0.80  799.502  159.900  108.595
CHECKS AND NEGLECTED EFFECTS
largest relative error against numerical solution = 1.9e-11
lattice/formula, 63, 126, 252 sites per side:
  capture on island sites: 0.9416 0.9697 0.9831 limit 0.9966
  capture on contact: 1.0907 1.0448 1.0203 limit 0.9958
slowest relaxation time = 2.635e-05 s
growth time theta/F = 11.11 s, ratio = 2.4e-06
assumed dimer capture number = 3
new nuclei per cell (order of magnitude) = 9.293e-03 1/s, per 0.1 ML = 0.093
share of adatoms lost to new nuclei = 5.2e-04
share desorbed at 5 eV = 2.4e-65
detachment at 1 eV: equilibrium/mean density = 1.9e-08
edge barrier 0.05 eV, one-dimensional chain estimate: slip length = 1.147 nm, sigma = 7.361
landing on island / terrace capture = 0.1250
cell area +30%: capture rate x 1.338, sigma = 10.198
hop barrier +0.02 eV: mean density x 1.941
ALL CHECKS PASSED
```
